\section*{Width of the oxygen chemical potential window of alumina}

\section*{Problem}

The formation enthalpy of crystalline alumina is $\Delta H_f=-1676$ kJ per mole of Al$_2$O$_3$, for the reaction
\begin{equation}
2\,\mathrm{Al(s)}+\tfrac32\,\mathrm{O_2(g)}\rightarrow \mathrm{Al_2O_3(s)}
\label{eq:reaction}
\end{equation}
at 298.15 K, with O$_2$ at the standard pressure $p_0=1$ bar. Let $g_{\rm Al}$ be the Gibbs energy of the metal per atom, $g_{\rm ox}$ that of the oxide per formula unit, and $g_{\rm O_2}(T,p)$ that of the gas per molecule. Measure the chemical potentials from the two elements at the same temperature:
\begin{equation}
\Delta\mu_{\rm Al}=\mu_{\rm Al}-g_{\rm Al}(T),\qquad
\Delta\mu_{\rm O}=\mu_{\rm O}-\tfrac12 g_{\rm O_2}(T,p_0).
\label{eq:reference}
\end{equation}

\begin{enumerate}
\item[(a)] Find the range of $\Delta\mu_{\rm O}$ in which the oxide is stable against both aluminium metal and O$_2$ gas at 1 bar. Show that its width is about 5.8 eV if the formation entropy is neglected.
\item[(b)] Obtain the same edges from the lowest enthalpy of a closed mixture. How would a hypothetical solid AlO, with formation enthalpy $-6.2$ or $-5.5$ eV per formula unit, change the window?
\item[(c)] Estimate the effect of the formation entropy at 298.15 K and 500 K.
\item[(d)] In a surface calculation, $\mu_{\rm O}$ can also be measured from half the energy of an O$_2$ molecule at 0 K. What is the width at 500 K if that level is taken as the upper edge?
\item[(e)] At 500 K, how far does the gas edge move if the O$_2$ pressure is 1 Torr, and which O$_2$ pressure corresponds to the metal edge?
\item[(f)] What does the width mean for the surface energy of an oxide film, and how far can the result be carried over to a deposited film?
\end{enumerate}

\section*{Solution}

\subsection*{(a) The two edges}

Suppose that the oxide can exchange atoms with reservoirs at $\mu_{\rm Al}$ and $\mu_{\rm O}$. Adding one formula unit to the solid costs $g_{\rm ox}$ and takes two Al and three O atoms from the reservoirs. In equilibrium this transfer changes the total Gibbs energy by zero to first order, so
\begin{equation}
2\mu_{\rm Al}+3\mu_{\rm O}=g_{\rm ox}.
\label{eq:equilibrium}
\end{equation}
Subtract $2g_{\rm Al}+\tfrac32 g_{\rm O_2}(T,p_0)$ from both sides. The left side becomes the sum of the relative potentials, and the right side becomes the Gibbs energy of reaction \eqref{eq:reaction}:
\begin{equation}
2\Delta\mu_{\rm Al}+3\Delta\mu_{\rm O}
=g_{\rm ox}-2g_{\rm Al}-\tfrac32 g_{\rm O_2}(T,p_0)
=\Delta G_f .
\label{eq:constraint}
\end{equation}
At a given temperature one potential is free and fixes the other.

If $\mu_{\rm Al}$ exceeded $g_{\rm Al}$, the Gibbs energy would fall when aluminium atoms left the reservoir to form metal. Stability against metal therefore requires $\Delta\mu_{\rm Al}\le0$. Solving \eqref{eq:constraint} for $\Delta\mu_{\rm Al}$ gives
\begin{equation}
\Delta\mu_{\rm Al}=\tfrac12\left(\Delta G_f-3\Delta\mu_{\rm O}\right)\le0
\quad\Longrightarrow\quad
\Delta\mu_{\rm O}\ge\tfrac13\Delta G_f .
\end{equation}
In the same way, if $\mu_{\rm O}$ exceeded half the Gibbs energy of a gas molecule, oxygen would leave as O$_2$ at 1 bar. Stability against this gas requires $\Delta\mu_{\rm O}\le0$. Together,
\begin{equation}
\tfrac13\Delta G_f\le\Delta\mu_{\rm O}\le0,
\qquad W=0-\tfrac13\Delta G_f=-\tfrac13\Delta G_f .
\label{eq:window}
\end{equation}
The window exists if $\Delta G_f<0$, that is, if the oxide is stable against its elements, and it closes as $\Delta G_f\to0$. Equation \eqref{eq:window} also assumes that no other solid Al--O compound intervenes; part (b) treats that case.

Now write $\Delta G_f=\Delta H_f-T\Delta S_f$ and drop the entropy term. Since the enthalpy refers to three oxygen atoms,
\begin{equation}
W\approx-\frac{\Delta H_f}{3}
=\frac{1676}{3}\ \mathrm{kJ/mol}
=558.7\ \mathrm{kJ/mol\ of\ O}.
\end{equation}
An energy of 1 eV per particle equals 96.485 kJ/mol. Hence
\begin{equation}
W\approx\frac{558.7}{96.485}\ \mathrm{eV}=5.79\ \mathrm{eV}\approx5.8\ \mathrm{eV}
\end{equation}
per oxygen atom, as was to be shown. The divisor matters: the same enthalpy is 17.37 eV per formula unit and 11.58 eV per O$_2$ molecule consumed, but $\mu_{\rm O}$ belongs to one atom.

The aluminium potential runs the other way. It is zero at the metal edge and $\Delta G_f/2$ at the gas edge. Its window is thus $17.371/2=8.69$ eV wide in the same approximation, larger than the oxygen window by the factor 3/2.

\subsection*{(b) The window as a kink}

Put $N_{\rm Al}$ aluminium and $N_{\rm O}$ oxygen atoms into a closed system that may contain metal, O$_2$ gas and oxide. Count enthalpy from the elements and neglect entropy. Metal and gas then contribute zero and each oxide unit contributes $\Delta H_f<0$, so the lowest enthalpy is reached with as much oxide as the scarcer element permits:
\begin{equation}
H_{\min}(N_{\rm Al},N_{\rm O})
=\Delta H_f\,\min\!\left(\frac{N_{\rm Al}}2,\frac{N_{\rm O}}3\right).
\end{equation}
The chemical potential is the derivative with respect to $N_{\rm O}$ at fixed $N_{\rm Al}$:
\begin{equation}
\frac{\partial H_{\min}}{\partial N_{\rm O}}=
\begin{cases}
\Delta H_f/3=-5.79\ \mathrm{eV}, & N_{\rm O}<\tfrac32N_{\rm Al},\\
0, & N_{\rm O}>\tfrac32N_{\rm Al}.
\end{cases}
\end{equation}
On the oxygen-poor side an added atom turns metal into oxide; on the oxygen-rich side it joins the gas. At the composition Al$_2$O$_3$ the function has a kink, and the jump in slope is $W$. A numerical minimization over the amounts of the three phases, without the closed formula, gives the slopes $-5.790$ and $0.000$ eV.

Now admit solid AlO with formation enthalpy $e$ per unit. Its competitor of equal composition is one third of a metal atom plus one third of an Al$_2$O$_3$ unit, whose enthalpy is $\Delta H_f/3=-5.790$ eV.

For $e=-5.5$ eV, AlO lies above this value. The decomposition $3\,\mathrm{AlO}\to\mathrm{Al}+\mathrm{Al_2O_3}$ releases energy, since
\begin{equation}
\Delta H_f-3e=-17.371+16.5=-0.871\ \mathrm{eV}<0 .
\end{equation}
AlO does not form in equilibrium, and the window stays at 5.79 eV.

For $e=-6.2$ eV, AlO lies below the value. When oxygen is withdrawn, Al$_2$O$_3$ turns into AlO before metal appears. The new lower edge follows from the balance of $2\,\mathrm{AlO}+\mathrm{O}\leftrightarrow\mathrm{Al_2O_3}$:
\begin{equation}
2e+\Delta\mu_{\rm O}=\Delta H_f
\quad\Longrightarrow\quad
\Delta\mu_{\rm O}=-17.371+12.4=-4.971\ \mathrm{eV}.
\end{equation}
The window of Al$_2$O$_3$ shrinks to 4.97 eV. The minimization with AlO included gives the same widths in both cases. The value 5.8 eV thus rests on the absence of a stable intermediate solid, as well as on the formation enthalpy.

\subsection*{(c) The neglected entropy}

With the gas reference at temperature $T$, equation \eqref{eq:window} and $\partial\Delta G_f/\partial T=-\Delta S_f$ give
\begin{equation}
\frac{\partial W}{\partial T}=\frac{\Delta S_f}{3}.
\end{equation}
The reaction consumes gas, so one expects $\Delta S_f<0$ and a window that narrows on heating. A model of the three phases gives the size.

For an ideal gas the Gibbs energy per molecule is $-kT\ln(q/N)$, where $q$ is the partition function of one molecule and $V/N=kT/p$. Counted from the molecular ground level,
\begin{equation}
\tilde g_{\rm O_2}=-kT\ln\!\left[
3\left(\frac{2\pi mkT}{h^2}\right)^{3/2}\frac{kT}{p}\,
\frac{kT}{2B}\,\frac1{1-e^{-h\nu/kT}}\right].
\label{eq:gas}
\end{equation}
Here $m$ is the molecular mass, 3 counts the spin states of the triplet, and $B=\hbar^2/(m_{\rm O}r^2)$ is the rotational constant for bond length $r$ and atomic mass $m_{\rm O}$. The factor 2 below $kT$ appears because only the odd rotational levels are allowed for the two spinless $^{16}$O nuclei. The factor $kT/2B$ counts energy from the non-rotating molecule; the lowest allowed level lies 0.4 meV higher, which is ignored. Rough inputs are $r=0.121$ nm and a vibration of 1580 cm$^{-1}$. The entropy $-\partial\tilde g_{\rm O_2}/\partial T$ is then 205.1 J/(mol K) at 298.15 K and 1 bar.

For a solid with $n$ atoms per unit, take the Debye spectrum, with $3n$ modes up to the frequency $k\theta/h$. Each mode of energy $tkT$ contributes $kT\ln(1-e^{-t})$. With $x=\theta/T$, integration by parts gives
\begin{align}
\tilde g_{\rm solid}
&=\frac{9nkT}{x^3}\int_0^x t^2\ln(1-e^{-t})\,dt\nonumber\\
&=nkT\left[3\ln(1-e^{-x})-D(x)\right],\quad
D(x)=\frac3{x^3}\int_0^x\frac{t^3\,dt}{e^t-1}.
\end{align}
The thermal enthalpy of the solid is $3nkT\,D(x)$; that of the gas is $\tfrac72kT+h\nu/(e^{h\nu/kT}-1)$. The pressure--volume term of the solids, their thermal expansion and the electronic entropy of the metal are left out. Rough Debye temperatures are 400 K for Al and 1000 K for Al$_2$O$_3$.

The thermal enthalpies carry the given $\Delta H_f$ from 298.15 K to a value $\Delta H_0$ at 0 K, and the Gibbs energies carry it back up:
\begin{equation}
\Delta G_f(T)=\Delta H_0+\tilde g_{\rm ox}(T)-2\tilde g_{\rm Al}(T)-\tfrac32\tilde g_{\rm O_2}(T,p_0).
\label{eq:gibbs}
\end{equation}
At 298.15 K the model gives $\Delta S_f=-317.0$ J/(mol K). The gas accounts for $-1.5\times205.1=-307.7$ J/(mol K), or 97\% of it. Therefore
\begin{align}
\Delta G_f&=-1676+298.15\times0.3170\approx-1581\ \mathrm{kJ/mol},\\
W(298.15\ \mathrm K)&=\frac{1581}{3\times96.485}\ \mathrm{eV}=5.46\ \mathrm{eV}.
\end{align}
At 500 K, equation \eqref{eq:gibbs} gives 5.24 eV. The enthalpy value of 5.79 eV is then too wide by 0.55 eV, about 10\% of the corrected width. Lowering the oxide's Debye temperature by 10\% changes the 500 K width by 0.015 eV, and lowering that of the metal by 10\% changes it by $-0.009$ eV, so these rough inputs affect only the last digit of the width. The entropy is less certain: the same changes move $\Delta S_f$ by $+8$ and $-5$ J/(mol K). Tabulated entropies and heat capacities of the real phases give $\Delta S_f\approx-313$ J/(mol K), a gas share of 98\%, and widths of 5.47 eV at 298.15 K and 5.25 eV at 500 K.

\subsection*{(d) A reference fixed at 0 K}

Let $\varepsilon_{\rm O_2}$ be the ground-level energy of the molecule, including its zero-point vibration, and define $\Delta\tilde\mu_{\rm O}=\mu_{\rm O}-\tfrac12\varepsilon_{\rm O_2}$. Since $g_{\rm O_2}=\varepsilon_{\rm O_2}+\tilde g_{\rm O_2}$, the new variable is
\begin{equation}
\Delta\tilde\mu_{\rm O}=\Delta\mu_{\rm O}+\tfrac12\tilde g_{\rm O_2}(T,p_0).
\end{equation}
Apply this to the metal edge $\Delta\mu_{\rm O}=\Delta G_f/3$ and insert \eqref{eq:gibbs}. The gas terms cancel:
\begin{equation}
\Delta\tilde\mu_{\rm O}^{\rm metal}
=\tfrac13\left[\Delta H_0+\tilde g_{\rm ox}(T)-2\tilde g_{\rm Al}(T)\right].
\end{equation}
If $\Delta\tilde\mu_{\rm O}=0$ is taken as the upper edge, the width at 500 K is 5.74 eV, about 0.05 eV below the enthalpy estimate. Of this, 0.044 eV comes from carrying $\Delta H_f$ from 298.15 K to 0 K, and 0.009 eV from the thermal Gibbs energies of oxide and metal, which nearly cancel. In this convention the entropy of the gas does not enter the width. It appears instead as the position of the real gas inside the window: at 500 K and 1 Torr the gas lies at $-0.64$ eV. The range between the metal and this gas is $5.74-0.64=5.10$ eV. If the molecular energy is taken without its zero-point vibration, the zero lies 0.05 eV per atom lower: the two numbers become 5.69 and $-0.59$ eV, and their range of 5.10 eV is unchanged.

At 500 K, neglecting the formation entropy is therefore a good approximation for the width below the fixed 0 K level, and a poorer one for the range between the metal edge and the gas at 1 Torr.

\subsection*{(e) Pressure at the edges}

In \eqref{eq:gas} the pressure enters as $+kT\ln p$. One oxygen atom carries half of this, so changing the pressure from $p_0$ to $p$ moves the gas edge by
\begin{equation}
\delta\mu_{\rm O}=\tfrac12kT\ln\frac p{p_0}=-0.143\ \mathrm{eV}
\qquad(500\ \mathrm K,\ 1\ \mathrm{Torr}).
\end{equation}
With the gas reference of part (c), the accessible window is $5.24-0.14=5.10$ eV, in agreement with part (d). The two conventions place the zero differently but describe the same physical range.

At the metal edge, metal, oxide and gas coexist. Setting $\tfrac12kT\ln(p/p_0)=\Delta G_f/3$ gives
\begin{equation}
\ln\frac p{p_0}=\frac{2\Delta G_f}{3kT}=-\frac{2W}{kT},
\qquad p\approx10^{-106}\ \mathrm{bar}\quad(500\ \mathrm K).
\end{equation}
Without the entropy the result would be $10^{-117}$ bar. The exponent is proportional to $W$, and indeed $117\times5.24/5.79\approx106$. A 10\% error in the width has become eleven powers of ten in the pressure. These are partial pressures of O$_2$ only; the vapour over metal and oxide at 500 K consists mainly of Al atoms, at roughly $10^{-27}$ bar, and even O atoms far outnumber O$_2$ molecules. Neither pressure can be set by pumping; the number labels a chemical potential that would have to be imposed by a reducing agent, such as aluminium metal itself.

\subsection*{(f) Surface energy and deposited films}

Consider a slab with $N_{\rm Al}$ and $N_{\rm O}$ atoms, Gibbs energy $G$ and total surface area $A$, both faces included. Its mean surface energy is the excess over the reservoirs. Eliminating $\mu_{\rm Al}$ with \eqref{eq:equilibrium} gives
\begin{align}
\gamma&=\frac{G-N_{\rm Al}\mu_{\rm Al}-N_{\rm O}\mu_{\rm O}}A\nonumber\\
&=\frac{G-\tfrac12N_{\rm Al}\,g_{\rm ox}-\left(N_{\rm O}-\tfrac32N_{\rm Al}\right)\mu_{\rm O}}A .
\end{align}
For a given structure and temperature, the slope of $\gamma$ is $-\Gamma$, where $\Gamma=(N_{\rm O}-\tfrac32N_{\rm Al})/A$ is the oxygen excess per area. From the metal edge to the gas edge $\gamma$ changes by $-\Gamma W$. A termination with one excess oxygen atom per nm$^2$ is thus favoured by 5.79 eV/nm$^2$ at the oxygen-rich end, relative to the metal end, if the enthalpy width is used. A stoichiometric termination has $\Gamma=0$ and does not respond. Between two terminations, the difference in surface energy changes by $-W$ times the difference of their oxygen excesses. The width and this difference together set how strongly their ranking can depend on $\mu_{\rm O}$.

For thermal atomic layer deposition of alumina, 500 K and a total pressure of 1 Torr are rough typical values. Treating the whole pressure as O$_2$ is a choice made for this example, because the usual oxidant is water; a lower O$_2$ pressure moves the gas edge further down. With water the surface can also carry hydrogen, and $\gamma$ then needs a further term $-N_{\rm H}\mu_{\rm H}/A$, which is left out here. Deposited films are often amorphous, whereas the given enthalpy belongs to the crystal. An assumed excess enthalpy of 30 kJ/mol of Al$_2$O$_3$ narrows the window by $30/(3\times96.485)=0.10$ eV, with any extra entropy of the amorphous solid ignored. The assumption most clearly broken is equilibrium: the precursor and the oxidant arrive in separate pulses, and the surface reactions stop when no accessible reactive sites remain. The window then states which phases are stable under a given $\mu_{\rm O}$; it does not predict the growth rate or the composition left by incomplete reactions. The size of that departure cannot be obtained from the formation enthalpy.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (all but the enthalpy are rough or assumed)
formation enthalpy of Al2O3: -1676 kJ/mol
film temperature: 500 K
O2 pressure: 1.0 Torr
Debye temperature, Al: 400 K
Debye temperature, Al2O3: 1000 K
O2 bond length: 0.121 nm
O2 vibration: 1580 cm^-1
assumed amorphous excess: 30 kJ/mol
WINDOW WITHOUT FORMATION ENTROPY
1 eV per particle: 96.485 kJ/mol
enthalpy per Al2O3 unit: -17.371 eV
enthalpy per mole of O atoms: -558.7 kJ/mol
metal edge from energy slope: -5.790 eV
gas edge from energy slope: 0.000 eV
oxygen window width: 5.790 eV
aluminium window width: 8.685 eV
wrong divisor, per formula unit: 17.37 eV
wrong divisor, per O2 molecule: 11.58 eV
HYPOTHETICAL AlO PHASE
tie-line energy per AlO: -5.790 eV
AlO at -6.2 eV: window 4.971 eV
AlO at -5.5 eV: window 5.790 eV
NEGLECTED EFFECTS
O2 entropy, 298.15 K, 1 bar: 205.1 J/(mol K)
formation entropy, 298.15 K: -317.0 J/(mol K)
gas share of formation entropy: 97.1 %
formation Gibbs energy, 298.15 K: -1581 kJ/mol
window with entropy, 298.15 K: 5.46 eV
window with entropy, 500 K: 5.24 eV
narrowing at 500 K: 0.55 eV
500 K window, O2 energy at 0 K as top: 5.74 eV
O2 gas level below that top, 500 K, 1 Torr: -0.64 eV
shift of gas edge from 1 bar to 1 Torr: -0.143 eV
accessible window at 500 K, 1 Torr: 5.10 eV
log10(p/bar) at metal edge, 500 K: -106
same without entropy: -117
window change, oxide Debye temp. -10 %: 0.015 eV
window change, amorphous film: -0.10 eV
\end{verbatim}
